# Zinc–carbon force constants of dimethylzinc from its two stretching frequencies: test program

```python
# Result under test: for a linear methyl-Zn-methyl molecule with point methyls,
#   k   = [m ws^2 + m M wa^2/(M+2m)]/2,
#   k12 = [m ws^2 - m M wa^2/(M+2m)]/2,
# where V = k(r1^2+r2^2)/2 + k12 r1 r2, r1 and r2 are bond extensions,
# m = methyl mass, M = zinc mass, ws and wa = angular frequencies of the
# symmetric and antisymmetric stretches. Masses in u, constants in N/m,
# wavenumbers in cm^-1.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import fsolve

MASS_C, MASS_H, MASS_ZN = 12.011, 1.008, 65.38
MASS_ZN64, MASS_ZN68 = 63.929, 67.925
METHYL = MASS_C + 3 * MASS_H
NU_S, NU_A = 500.0, 610.0          # rough wavenumbers
NU_ERROR = 5.0                     # assumed error of each wavenumber
NU_UMBRELLA = 1200.0               # rough methyl umbrella wavenumber
DEPTH_EV = 3.0                     # rough depth of one Zn-C bond
U = const.atomic_mass
TO_OMEGA = 2 * np.pi * const.c * 100


def wavenumber(eigenvalue):
    """Convert (N/m)/u to cm^-1."""
    return np.sqrt(np.maximum(eigenvalue, 0) / U) / TO_OMEGA


def recover(nu_s, nu_a, zinc=MASS_ZN):
    plus = METHYL * U * (TO_OMEGA * nu_s) ** 2
    reduced = METHYL * zinc / (zinc + 2 * METHYL)
    minus = reduced * U * (TO_OMEGA * nu_a) ** 2
    return (plus + minus) / 2, (plus - minus) / 2


def cartesian_stretches(k, k12, zinc=MASS_ZN):
    """Diagonalize a finite-difference Hessian of the 3D bond-length energy."""
    length, h = 1.9, 1e-3
    start = np.array([0, 0, -length, 0, 0, 0, 0, 0, length], float)

    def energy(x):
        p = x.reshape(3, 3)
        r1 = np.sqrt(np.sum((p[0] - p[1]) ** 2)) - length
        r2 = np.sqrt(np.sum((p[2] - p[1]) ** 2)) - length
        return 0.5 * k * (r1 * r1 + r2 * r2) + k12 * r1 * r2

    steps = h * np.eye(9)
    hess = np.zeros((9, 9))
    for i in range(9):
        for j in range(i, 9):
            a, b = steps[i], steps[j]
            value = (energy(start + a + b) - energy(start + a - b)
                     - energy(start - a + b) + energy(start - a - b))
            hess[i, j] = hess[j, i] = value / (4 * h * h)
    masses = np.repeat([METHYL, zinc, METHYL], 3)
    values, vectors = eigh(hess, np.diag(masses))
    # The seven other modes have no restoring force in this energy.
    assert np.max(np.abs(values[:7])) < 1e-5 * values[7]
    zinc_motion = np.abs(vectors[5, 7:])
    sym = 7 + int(np.argmin(zinc_motion))
    anti = 15 - sym
    v = vectors[:, sym]
    assert abs(v[5]) < 1e-5 * abs(v[2])
    assert abs(v[2] + v[8]) < 1e-5 * abs(v[2])
    w = vectors[:, anti]
    assert abs(w[2] - w[8]) < 1e-5 * abs(w[2])
    return wavenumber(values[sym]), wavenumber(values[anti])


def numerical_inverse(nu_s, nu_a):
    """Find k and k12 by root search on the diagonalization."""
    def residual(x):
        s, a = cartesian_stretches(x[0], x[1])
        return [s / nu_s - 1, a / nu_a - 1]
    root, _, flag, message = fsolve(residual, [200.0, 10.0],
                                    full_output=True)
    assert np.max(np.abs(residual(root))) < 1e-7, message
    return root


# Round trips through diagonalization, for both signs of the interaction.
for k_try, k12_try, zn_try in [(223.0, -30.0, MASS_ZN), (180.0, 12.0, 40.0),
                               (300.0, 90.0, MASS_ZN), (250.0, 0.0, 110.0)]:
    s_try, a_try = cartesian_stretches(k_try, k12_try, zn_try)
    assert np.allclose(recover(s_try, a_try, zn_try), [k_try, k12_try],
                       rtol=0, atol=1e-3)

k, k12 = recover(NU_S, NU_A)
assert k > abs(k12)
assert np.allclose(numerical_inverse(NU_S, NU_A), [k, k12],
                   rtol=0, atol=1e-3)

# Ratio without interaction, from diagonalization and from the formula.
s0, a0 = cartesian_stretches(k, 0.0)
ratio_zero = np.sqrt(1 + 2 * METHYL / MASS_ZN)
assert abs(a0 / s0 - ratio_zero) < 1e-6

# Isotope change at fixed force constants.
s64, a64 = cartesian_stretches(k, k12, MASS_ZN64)
s68, a68 = cartesian_stretches(k, k12, MASS_ZN68)
assert abs(s64 - s68) < 1e-3 and a64 - a68 > 1

# Error propagation against numerical inversion at shifted wavenumbers.
plus, minus = k + k12, k - k12
part_s = plus * NU_ERROR / NU_S
part_a = minus * NU_ERROR / NU_A
for sign in (1, -1):
    up = numerical_inverse(NU_S + NU_ERROR, NU_A + sign * NU_ERROR)
    down = numerical_inverse(NU_S - NU_ERROR, NU_A - sign * NU_ERROR)
    expected = [part_s + sign * part_a, part_s - sign * part_a]
    assert np.allclose((up - down) / 2, expected, rtol=0, atol=2e-3)
worst = part_s + part_a
assert worst > abs(k12)            # the sign of k12 is not settled

k_swap, k12_swap = recover(NU_A, NU_S)
assert np.allclose(cartesian_stretches(k_swap, k12_swap), [NU_A, NU_S],
                   rtol=0, atol=1e-3)


def umbrella_modes(k_bond, k_inter, k_umb, coupling):
    """Axial chain with one umbrella coordinate u in each methyl.
    Coordinates: Zn along z, outward C1, outward C2, u1, u2; u is the
    outward hydrogen displacement relative to carbon, C-H length fixed."""
    cosine = 1 / 3                 # tetrahedral C-H tilt from outward axis
    radial_squared = cosine ** 2 / (1 - cosine ** 2)
    mh = 3 * MASS_H
    mass = np.diag([MASS_ZN, METHYL, METHYL,
                    mh * (1 + radial_squared), mh * (1 + radial_squared)])
    mass[1, 3] = mass[3, 1] = mass[2, 4] = mass[4, 2] = mh
    b = np.array([[1, 1, 0, 0, 0], [-1, 0, 1, 0, 0],
                  [0, 0, 0, 1, 0], [0, 0, 0, 0, 1]], float)
    f = np.array([[k_bond, k_inter, coupling, 0],
                  [k_inter, k_bond, 0, coupling],
                  [coupling, 0, k_umb, 0], [0, coupling, 0, k_umb]])
    return wavenumber(eigh(b.T @ f @ b, mass, eigvals_only=True))


# Very stiff umbrellas must give back the point-mass wavenumbers.
stiff = umbrella_modes(k, k12, 1e8, 0.0)
assert np.allclose(stiff[1:3], [NU_S, NU_A], rtol=1e-5)

umbrella_fits = []
for coupling in (-20.0, 0.0, 20.0):
    def umbrella_residual(x):
        modes = umbrella_modes(x[0], x[1], x[2], coupling)
        return [modes[1] / NU_S - 1, modes[2] / NU_A - 1,
                (modes[3] + modes[4]) / (2 * NU_UMBRELLA) - 1]
    fit = fsolve(umbrella_residual, [k * 1.05, k12, 240.0])
    assert np.max(np.abs(umbrella_residual(fit))) < 1e-7
    # Freeing the umbrella lowers both stretches in these trials, so the
    # fitted constants rise. The trials do not bracket the real molecule:
    # HF and MP2 estimates of the coupling are about 34 to 53 N/m, where
    # k would change by only about 1 % or less.
    assert fit[0] + fit[1] > plus and fit[0] - fit[1] > minus
    umbrella_fits.append((coupling, fit))


def quantum_fundamentals(k_bond, k_inter, morse, size=18):
    """First two excitations of two bonds coupled by k12 and zinc recoil."""
    g_diag = 1 / METHYL + 1 / MASS_ZN
    gamma = -(1 / MASS_ZN) / g_diag
    unit = wavenumber(k_bond * g_diag)
    big = size + 12
    lower = np.diag(np.sqrt(np.arange(1, big)), 1)
    q = (lower + lower.T) / np.sqrt(2)
    d = (lower - lower.T) / np.sqrt(2)
    points, vectors = np.linalg.eigh(q)
    if morse:
        depth = DEPTH_EV * const.e / (const.h * const.c * 100) / unit
        steep = 1 / np.sqrt(2 * depth)
        pot = depth * (1 - np.exp(-steep * points)) ** 2
    else:
        pot = points ** 2 / 2
    v = ((vectors * pot) @ vectors.T)[:size, :size]
    kinetic = (-d @ d / 2)[:size, :size]
    q, d = q[:size, :size], d[:size, :size]
    one, eye = kinetic + v, np.eye(size)
    ham = (np.kron(one, eye) + np.kron(eye, one)
           - gamma * np.kron(d, d) + k_inter / k_bond * np.kron(q, q))
    levels = eigh(ham, eigvals_only=True, subset_by_index=[0, 2])
    return unit * (levels[1:] - levels[0])


assert np.allclose(quantum_fundamentals(k, k12, False), [NU_S, NU_A],
                   rtol=0, atol=1e-3)
morse_levels = quantum_fundamentals(k, k12, True)
assert np.allclose(morse_levels, quantum_fundamentals(k, k12, True, 14),
                   rtol=0, atol=0.02)
shift_s, shift_a = np.array([NU_S, NU_A]) - morse_levels
assert shift_s > 0 and shift_a > 0
k_anh, k12_anh = recover(NU_S + shift_s, NU_A + shift_a)
# One correction pass suffices because the shifts are small.
assert np.allclose(quantum_fundamentals(k_anh, k12_anh, True),
                   [NU_S, NU_A], rtol=0, atol=0.5)

k_64, k12_64 = recover(NU_S, NU_A, MASS_ZN64)
reduced = METHYL * MASS_ZN / (MASS_ZN + 2 * METHYL)

print(f"Carbon mass: {MASS_C:.3f} u")
print(f"Hydrogen mass: {MASS_H:.3f} u")
print(f"Methyl mass m: {METHYL:.3f} u")
print(f"Zinc mass M: {MASS_ZN:.2f} u")
print(f"Atomic mass unit: {U:.6e} kg")
print(f"Speed of light: {const.c:.0f} m/s")
print(f"Symmetric wavenumber (rough): {NU_S:.0f} cm^-1")
print(f"Antisymmetric wavenumber (rough): {NU_A:.0f} cm^-1")
print(f"Symmetric angular frequency: {TO_OMEGA*NU_S:.5e} rad/s")
print(f"Antisymmetric angular frequency: {TO_OMEGA*NU_A:.5e} rad/s")
print(f"Antisymmetric mass mM/(M+2m): {reduced:.3f} u")
print(f"k + k12: {plus:.2f} N/m")
print(f"k - k12: {minus:.2f} N/m")
print(f"k: {k:.2f} N/m = {k/100:.4f} mdyn/Angstrom")
print(f"k12: {k12:.2f} N/m = {k12/100:.4f} mdyn/Angstrom")
print(f"Wavenumber ratio, example: {NU_A/NU_S:.4f}")
print(f"Wavenumber ratio for k12 = 0: {ratio_zero:.4f}")
print(f"Exchanged assignment, k: {k_swap:.2f} N/m")
print(f"Exchanged assignment, k12: {k12_swap:.2f} N/m")
print(f"Assumed error of each wavenumber: {NU_ERROR:.0f} cm^-1")
print(f"Error part from symmetric stretch: {part_s:.2f} N/m")
print(f"Error part from antisymmetric stretch: {part_a:.2f} N/m")
print(f"Largest error of k or of k12: {worst:.2f} N/m")
print(f"Largest relative error of k: {100*worst/k:.1f} %")
print(f"Zinc isotope masses: {MASS_ZN64:.3f}, {MASS_ZN68:.3f} u")
print(f"Symmetric, light and heavy Zn: {s64:.2f}, {s68:.2f} cm^-1")
print(f"Antisymmetric, light and heavy Zn: {a64:.2f}, {a68:.2f} cm^-1")
print(f"k using light Zn mass: {k_64:.2f} N/m")
print(f"k12 using light Zn mass: {k12_64:.2f} N/m")
print(f"Mean umbrella wavenumber (rough): {NU_UMBRELLA:.0f} cm^-1")
for coupling, fit in umbrella_fits:
    print(f"Stretch-umbrella trial {coupling:.0f} N/m: "
          f"k = {fit[0]:.2f}, k12 = {fit[1]:.2f} N/m")
    print(f"  umbrella constant {fit[2]:.2f} N/m; "
          f"change of k {100*(fit[0]/k-1):.1f} %")
print(f"Morse depth per bond (rough): {DEPTH_EV:.0f} eV")
print(f"Anharmonic lowering, symmetric: {shift_s:.2f} cm^-1")
print(f"Anharmonic lowering, antisymmetric: {shift_a:.2f} cm^-1")
print(f"k after anharmonic correction: {k_anh:.2f} N/m")
print(f"k12 after anharmonic correction: {k12_anh:.2f} N/m")
print(f"Anharmonic change of k: {100*(k_anh/k-1):.1f} %")
print("success")
```

Output:

```
Carbon mass: 12.011 u
Hydrogen mass: 1.008 u
Methyl mass m: 15.035 u
Zinc mass M: 65.38 u
Atomic mass unit: 1.660539e-27 kg
Speed of light: 299792458 m/s
Symmetric wavenumber (rough): 500 cm^-1
Antisymmetric wavenumber (rough): 610 cm^-1
Symmetric angular frequency: 9.41826e+13 rad/s
Antisymmetric angular frequency: 1.14903e+14 rad/s
Antisymmetric mass mM/(M+2m): 10.298 u
k + k12: 221.46 N/m
k - k12: 225.78 N/m
k: 223.62 N/m = 2.2362 mdyn/Angstrom
k12: -2.16 N/m = -0.0216 mdyn/Angstrom
Wavenumber ratio, example: 1.2200
Wavenumber ratio for k12 = 0: 1.2083
Exchanged assignment, k: 240.66 N/m
Exchanged assignment, k12: 88.96 N/m
Assumed error of each wavenumber: 5 cm^-1
Error part from symmetric stretch: 2.21 N/m
Error part from antisymmetric stretch: 1.85 N/m
Largest error of k or of k12: 4.07 N/m
Largest relative error of k: 1.8 %
Zinc isotope masses: 63.929, 67.925 u
Symmetric, light and heavy Zn: 500.00, 500.00 cm^-1
Antisymmetric, light and heavy Zn: 612.18, 606.39 cm^-1
k using light Zn mass: 222.82 N/m
k12 using light Zn mass: -1.36 N/m
Mean umbrella wavenumber (rough): 1200 cm^-1
Stretch-umbrella trial -20 N/m: k = 251.53, k12 = -4.39 N/m
  umbrella constant 212.34 N/m; change of k 12.5 %
Stretch-umbrella trial 0 N/m: k = 235.99, k12 = -3.16 N/m
  umbrella constant 224.62 N/m; change of k 5.5 %
Stretch-umbrella trial 20 N/m: k = 227.21, k12 = -2.49 N/m
  umbrella constant 235.05 N/m; change of k 1.6 %
Morse depth per bond (rough): 3 eV
Anharmonic lowering, symmetric: 5.62 cm^-1
Anharmonic lowering, antisymmetric: 7.34 cm^-1
k after anharmonic correction: 228.85 N/m
k12 after anharmonic correction: -2.39 N/m
Anharmonic change of k: 2.3 %
success
```
